# Choosing recursion levels and a terminator for local densities of states: test program

```python
"""
Result under test: the Haydock (Lanczos) recursion gives coefficients a_n, b_n
equivalent to the moments mu_p = <0|H^p|0>; a square-root tail completes the
continued fraction of G(z) = <0|(z-H)^-1|0>; inversion of rounded
power moments, scaled to put the band on [-1, 1], loses accuracy by a factor
near (1+sqrt 2)^2 per level, while recursion on the bulk H does not.
Model: triangular lattice, one s orbital per site, site energy 0, hopping -1.
All energies are in units of the hopping magnitude |h|.
Arrays: a[n] = a_n, b[n] = b_(n+1).
"""
import numpy as np
import mpmath as mp
import sympy as sp
from math import comb
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

mp.mp.dps = 120
LEVELS = 60            # levels of double-precision recursion
K = 32                 # levels obtained from moments
HALF = LEVELS + 2      # half-width of the storage grid, never reached by walks
SIDE = 2 * HALF + 1
LOW, HIGH = -6.0, 3.0
CENTRE, TAIL_B = (LOW + HIGH) / 2, (HIGH - LOW) / 4


def hop(vector):
    g = vector.reshape(SIDE, SIDE)
    total = np.roll(g, 1, 0) + np.roll(g, -1, 0)
    total = total + np.roll(g, 1, 1) + np.roll(g, -1, 1)
    total = total + np.roll(g, (1, -1), (0, 1)) + np.roll(g, (-1, 1), (0, 1))
    return -total.ravel()


def recursion(apply_h, start, levels, reorthogonalize=False):
    basis = np.zeros((levels + 1, start.size))
    basis[0] = start
    a, b = np.zeros(levels), np.zeros(levels)
    for n in range(levels):
        w = apply_h(basis[n])
        if n > 0:
            w = w - b[n - 1] * basis[n - 1]
        a[n] = basis[n] @ w
        w = w - a[n] * basis[n]
        if reorthogonalize:
            for _ in range(2):
                w = w - basis[:n + 1].T @ (basis[:n + 1] @ w)
        b[n] = np.linalg.norm(w)
        basis[n + 1] = w / b[n]
    return a, b, basis


def invert_moments(m):
    """Coefficients a_n and squared b_n (index n) from power moments."""
    size = len(m) // 2
    older, old = [mp.mpf(0)] * len(m), list(m)
    a, b2 = [m[1] / m[0]], [m[0]]
    for k in range(1, size):
        new = [mp.mpf(0)] * len(m)
        for l in range(k, 2 * size - k):
            new[l] = old[l + 1] - a[-1] * old[l] - b2[-1] * older[l]
        a.append(new[k + 1] / new[k] - old[k] / old[k - 1])
        b2.append(new[k] / old[k - 1])
        older, old = old, new
    return a, b2


def tail(z):
    root = np.sqrt(z - LOW) * np.sqrt(z - HIGH)
    return (z - CENTRE - root) / (2 * TAIL_B**2)


def green(z, a, b):
    z = np.asarray(z, dtype=complex)
    g = tail(z)
    for k in reversed(range(len(a))):
        g = 1 / (z - a[k] - b[k]**2 * g)
    return g


nodes, node_weights = np.polynomial.legendre.leggauss(600)


def terminated_integral(a, b, power, fermi=HIGH):
    """Integral of E^power times the terminated density up to fermi."""
    first = np.arccos(np.clip((fermi - CENTRE) / (2 * TAIL_B), -1, 1))
    theta = first + (np.pi - first) * (nodes + 1) / 2
    energy = CENTRE + 2 * TAIL_B * np.cos(theta)
    density = -green(energy, a, b).imag / np.pi
    measure = 2 * TAIL_B * np.sin(theta) * node_weights * (np.pi - first) / 2
    return np.sum(measure * density * energy**power)


def zone_integrals(fermi, points=20000):
    """Filling and band energy per spin, one wave number done analytically."""
    k = (np.arange(points) + 0.5) * np.pi / points
    c = 4 * np.cos(k / 2)
    q = np.arccos(np.clip(-(fermi + 2 * np.cos(k)) / c, -1, 1))
    filling = np.mean(q) / np.pi
    energy = np.mean(-2 * np.cos(k) * q - c * np.sin(q)) / np.pi
    return filling, energy


# Path formulas on an unrelated random Hamiltonian
rng = np.random.default_rng(4)
h_random = rng.normal(size=(6, 6))
h_random = (h_random + h_random.T) / 2
ar, br, _ = recursion(lambda v: h_random @ v, np.eye(6)[0], 3)
a0, a1, s1, s2 = ar[0], ar[1], br[0]**2, br[1]**2
path_moments = [a0**2 + s1, a0**3 + 2 * a0 * s1 + a1 * s1,
                a0**4 + 3 * a0**2 * s1 + 2 * a0 * a1 * s1 + a1**2 * s1
                + s1**2 + s1 * s2]
for power, value in zip((2, 3, 4), path_moments):
    direct = np.linalg.matrix_power(h_random, power)[0, 0]
    assert abs(direct - value) < 1e-10 * (1 + abs(direct))

# Exact integer moments from lattice walks, checked in reciprocal space
origin = HALF * SIDE + HALF
walk = np.zeros(SIDE * SIDE, dtype=object)
walk[origin] = 1
mu = []
for _ in range(K):
    after = hop(walk)
    mu += [int(np.sum(walk * walk)), int(np.sum(walk * after))]
    walk = after
mesh = 2 * np.pi * np.arange(420) / 420
k1, k2 = np.meshgrid(mesh, mesh, indexing="ij")
bands = -2 * (np.cos(k1) + np.cos(k2) + np.cos(k1 - k2))
assert abs(bands.min() - LOW) < 1e-10 and abs(bands.max() - HIGH) < 1e-10
for power in (3, 8, 13):
    assert abs(np.mean(bands**power) / mu[power] - 1) < 1e-10

# Bulk recursion against high-precision inversion of the exact moments
start = np.zeros(SIDE * SIDE)
start[origin] = 1.0
a, b, basis = recursion(hop, start, LEVELS)
bulk_overlap = np.max(np.abs(basis @ basis.T - np.eye(LEVELS + 1)))
assert bulk_overlap < 1e-10
shift, scale = mp.mpf(3) / 2, mp.mpf(9) / 2
scaled = [sum(comb(p, k) * mu[k] * shift**(p - k) for k in range(p + 1))
          / scale**p for p in range(2 * K)]
ax, b2x = invert_moments(scaled)
a_exact = np.array([float(scale * x - shift) for x in ax])
b_exact = np.array([float(scale * mp.sqrt(x)) for x in b2x[1:]])
lanczos_error = max(np.max(np.abs(a[:K] - a_exact)),
                    np.max(np.abs(b[:K - 1] - b_exact)))
assert lanczos_error < 1e-11


def hankel(n):
    return sp.Matrix(n + 1, n + 1, lambda i, j: mu[i + j]).det()


b5_squared = float(sp.Rational(hankel(5) * hankel(3), hankel(4)**2))
assert abs(b5_squared - b[4]**2) < 1e-10

# Sensitivity of b_n^2 to the scaled moments
monic = [[mp.mpf(1)]]
for n in range(K - 1):
    poly = [mp.mpf(0)] + monic[n]
    for i, c in enumerate(monic[n]):
        poly[i] -= ax[n] * c
    if n > 0:
        for i, c in enumerate(monic[n - 1]):
            poly[i] -= b2x[n] * c
    monic.append(poly)
norms = [scaled[0]]
for n in range(1, K):
    norms.append(norms[-1] * b2x[n])


def squared_polynomial(n):
    out = [mp.mpf(0)] * (2 * n + 1)
    for i, x in enumerate(monic[n]):
        for j, y in enumerate(monic[n]):
            out[i + j] += x * y / norms[n]
    return out


def gradient(n):
    out = squared_polynomial(n)
    for i, c in enumerate(squared_polynomial(n - 1)):
        out[i] -= c
    return out


changes = [mp.mpf(float(x)) * mp.mpf(10)**-40 for x in rng.normal(size=2 * K)]
_, b2_changed = invert_moments([m + d for m, d in zip(scaled, changes)])
for n in (4, 9):
    predicted = sum(g * d for g, d in zip(gradient(n), changes))
    observed = mp.log(b2_changed[n] / b2x[n])
    assert abs(observed / predicted - 1) < mp.mpf(10)**-10
amplification = {n: float(sum(abs(g) for g in gradient(n)))
                 for n in (5, 10, 15, 20, 25)}
growth = (amplification[25] / amplification[10])**(1 / 15)
growth_theory = (1 + np.sqrt(2))**2
assert abs(growth / growth_theory - 1) < 0.05


def first_bad_level(rounded):
    _, b2 = invert_moments(rounded)
    return next((n for n in range(1, K) if abs(b2[n] / b2x[n] - 1) > 0.01), K)


double_bad = first_bad_level([mp.mpf(float(m)) for m in scaled])
bad = {d: first_bad_level([mp.nint(m * 10**d) / mp.mpf(10)**d for m in scaled])
       for d in (8, 12, 16, 20)}
levels_per_digit = (bad[20] - bad[8]) / 12
digit_theory = np.log(10) / np.log(growth_theory)
assert double_bad < K and bad[20] < K
assert abs(levels_per_digit - digit_theory) < 0.35  # levels are integers

# A small random change of H changes the recursion coefficients only slightly
noise = 1e-8 * rng.uniform(-1, 1, size=SIDE * SIDE)
an, bn, _ = recursion(lambda v: hop(v) + noise * v, start, K)
h_response = max(np.max(np.abs(an - a[:K])), np.max(np.abs(bn - b[:K]))) / 1e-8
assert h_response < 100

# Terminator against a long explicit chain, and its moment conservation
z_test = -1 + 0.5j
chain = (np.diag(np.full(400, CENTRE)) + np.diag(np.full(399, TAIL_B), 1)
         + np.diag(np.full(399, TAIL_B), -1))
chain_green = np.linalg.solve(z_test * np.eye(400) - chain, np.eye(400)[0])[0]
assert abs(chain_green - tail(z_test)) < 1e-11
for power in range(13):
    value = terminated_integral(a[:6], b[:6], power)
    assert abs(value - mu[power]) < 1e-10 * (1 + abs(mu[power]))
moment_error = terminated_integral(a[:6], b[:6], 13) - mu[13]
moment_error_theory = (CENTRE - a[6]) * np.prod(b[:6]**2)
assert abs(moment_error - moment_error_theory) < 1e-10 * abs(mu[13])
assert abs(moment_error_theory) > 1e-9 * abs(mu[13])

# Grand potential per spin: terminated and cut-off continued fractions
fermi_grid = np.linspace(-5.5, 2.5, 33)
reference = []
for ef in fermi_grid:
    count, energy = zone_integrals(ef)
    reference.append(energy - ef * count)
rms = {}
for n in (2, 5, 10, 20, 30):
    assert abs(terminated_integral(a[:n], b[:n], 0) - 1) < 1e-8
    levels, vectors = eigh_tridiagonal(a[:n], b[:n - 1])
    with_tail, without = [], []
    for ef, exact in zip(fermi_grid, reference):
        with_tail.append(terminated_integral(a[:n], b[:n], 1, ef)
                         - ef * terminated_integral(a[:n], b[:n], 0, ef) - exact)
        without.append(np.sum(vectors[0]**2 * np.minimum(levels - ef, 0)) - exact)
    rms[n] = (np.sqrt(np.mean(np.square(with_tail))),
              np.sqrt(np.mean(np.square(without))))
    assert rms[n][0] < rms[n][1]
assert rms[30][0] < rms[2][0] / 4

# Half filling and bond order
fermi = brentq(lambda e: zone_integrals(e)[0] - 0.5, -5, 2.5)
energy_exact = 2 * zone_integrals(fermi)[1]
energy_30 = 2 * terminated_integral(a[:30], b[:30], 1, fermi)
count_30 = 2 * terminated_integral(a[:30], b[:30], 0, fermi)
fine = 2 * np.pi * (np.arange(1000) + 0.3) / 1000
f1, f2 = np.meshgrid(fine, fine, indexing="ij")
occupied = -2 * (np.cos(f1) + np.cos(f2) + np.cos(f1 - f2)) < fermi
bond_direct = 2 * np.mean(np.cos(f1) * occupied)
assert abs(bond_direct + energy_exact / 6) < 1e-3  # sharp Fermi line on a mesh
assert abs(energy_30 - energy_exact) < 5e-3

density_rows = []
for e in (-4.0, -1.0, 1.0):
    exact = (zone_integrals(e + 0.005, 200000)[0]
             - zone_integrals(e - 0.005, 200000)[0]) / 0.01
    approximate = -float(green(e, a[:30], b[:30]).imag) / np.pi
    assert abs(exact - approximate) < 0.02
    density_rows.append((e, exact, approximate))

# Impurity: a converged bound state destroys orthogonality; G is tested at one
# complex energy only, which does not vouch for the density on the real axis
E0 = -10.0
site_energy = E0 * start


def impurity_h(v):
    return hop(v) + site_energy * v


ai, bi, vi = recursion(impurity_h, start, LEVELS)
ao, bo, _ = recursion(impurity_h, start, LEVELS, True)
assert abs(ao[0] - E0) < 1e-12
assert np.max(np.abs(ao[1:] - a[1:])) < 1e-9
assert np.max(np.abs(bo - b)) < 1e-9
deviation = np.maximum(np.abs(ai - ao), np.abs(bi - bo))
impurity_overlap = np.max(np.abs(vi @ vi.T - np.eye(LEVELS + 1)))
assert deviation.max() > 0.1 and impurity_overlap > 0.1
first_deviation = int(np.argmax(deviation > 1e-3))
z_imp = -1 + 1j
g_exact = 1 / (1 / np.mean(1 / (z_imp - bands)) - E0)
g_error = abs(complex(green(z_imp, ai, bi)) - g_exact)
assert g_error < 1e-8
bound = brentq(lambda e: 1 / np.mean(1 / (e - bands)) - E0, -20, -6.5,
               xtol=1e-12)
bound_weight = 1 / (E0**2 * np.mean(1 / (bound - bands)**2))
ritz, ritz_vectors = eigh_tridiagonal(ai, bi[:-1])
near = np.abs(ritz - bound) < 1e-6
ritz_weight = np.sum(ritz_vectors[0, near]**2)
assert near.sum() >= 2 and abs(ritz_weight - bound_weight) < 1e-8

print("Energies in |h|; moment mu_p in |h|^p; densities per spin in 1/|h|")
print("band edges:", LOW, HIGH, " tail a, b:", CENTRE, TAIL_B)
print("moments mu_0 to mu_8:", *mu[:9])
for n in (0, 1, 2, 3, 4, 5, 10, 20, 30):
    print(f"n={n:2d}  a_n={a[n]:.8f}  b_(n+1)={b[n]:.8f}")
print(f"b_5 squared from Hankel determinants: {b5_squared:.8f} |h|^2")
print(f"largest recursion error, a_0-a_31 and b_1-b_31: {lanczos_error:.2e}")
print(f"bulk orthogonality error, 60 levels (no unit): {bulk_overlap:.2e}")
print(f"coefficient change / size of change of H: {h_response:.3f}")
for n, value in amplification.items():
    print(f"moment error amplification for b_{n}^2 (no unit): {value:.3e}")
print(f"growth per level, n=10 to 25: {growth:.4f}; theory {growth_theory:.4f}")
print("first level with >1% error in b_n^2, scaled double moments:", double_bad)
for d, level in bad.items():
    print(f"same, scaled moments rounded to {d} decimals: {level}")
print(f"levels per digit: {levels_per_digit:.3f}; theory {digit_theory:.3f}")
print(f"6-level tail, error of mu_13: {moment_error:.4f} |h|^13;"
      f" formula {moment_error_theory:.4f}")
for n, (good, cut) in rms.items():
    print(f"N={n:2d} rms grand-potential error: tail {good:.2e}, cut {cut:.2e}")
for e, exact, approximate in density_rows:
    print(f"density at E={e:.1f}: zone {exact:.5f}, 30 levels {approximate:.5f}")
print(f"half-filling Fermi energy: {fermi:.6f} |h|")
print(f"band energy, both spins: zone {energy_exact:.6f},"
      f" 30 levels {energy_30:.6f} |h|")
print(f"electrons per site at this Fermi energy, 30 levels: {count_30:.6f}")
print(f"bond order: zone energy {-energy_exact / 6:.6f},"
      f" 30 levels {-energy_30 / 6:.6f}, direct mesh {bond_direct:.6f}")
print(f"impurity e_0={E0:.1f}: bound energy {bound:.8f} |h|,"
      f" weight {bound_weight:.8f}")
print("impurity: first n with coefficient deviation >0.001:", first_deviation)
print(f"impurity: largest coefficient deviation {deviation.max():.4f} |h|,"
      f" overlap error {impurity_overlap:.4f}")
print(f"impurity: copies of bound level {near.sum()},"
      f" summed weight {ritz_weight:.8f}")
print(f"impurity: |error of G| at z=-1+1i: {g_error:.2e} 1/|h|")
print("no test failed")
```

Running it gives:

```
Energies in |h|; moment mu_p in |h|^p; densities per spin in 1/|h|
band edges: -6.0 3.0  tail a, b: -1.5 2.25
moments mu_0 to mu_8: 1 0 6 -12 90 -360 2040 -10080 54810
n= 0  a_n=0.00000000  b_(n+1)=2.44948974
n= 1  a_n=-2.00000000  b_(n+1)=2.23606798
n= 2  a_n=-1.60000000  b_(n+1)=2.28910463
n= 3  a_n=-1.43816794  b_(n+1)=2.31128853
n= 4  a_n=-1.43797059  b_(n+1)=2.27391164
n= 5  a_n=-1.51784970  b_(n+1)=2.23726084
n=10  a_n=-1.51801128  b_(n+1)=2.24021766
n=20  a_n=-1.51167066  b_(n+1)=2.24688982
n=30  a_n=-1.50269967  b_(n+1)=2.25142132
b_5 squared from Hankel determinants: 5.17067415 |h|^2
largest recursion error, a_0-a_31 and b_1-b_31: 8.88e-16
bulk orthogonality error, 60 levels (no unit): 6.66e-16
coefficient change / size of change of H: 0.494
moment error amplification for b_5^2 (no unit): 6.786e+03
moment error amplification for b_10^2 (no unit): 4.532e+07
moment error amplification for b_15^2 (no unit): 3.040e+11
moment error amplification for b_20^2 (no unit): 2.041e+15
moment error amplification for b_25^2 (no unit): 1.371e+19
growth per level, n=10 to 25: 5.8262; theory 5.8284
first level with >1% error in b_n^2, scaled double moments: 22
same, scaled moments rounded to 8 decimals: 10
same, scaled moments rounded to 12 decimals: 15
same, scaled moments rounded to 16 decimals: 20
same, scaled moments rounded to 20 decimals: 25
levels per digit: 1.250; theory 1.306
6-level tail, error of mu_13: 1021.0095 |h|^13; formula 1021.0095
N= 2 rms grand-potential error: tail 2.94e-03, cut 9.45e-02
N= 5 rms grand-potential error: tail 3.46e-04, cut 1.92e-02
N=10 rms grand-potential error: tail 1.10e-04, cut 5.16e-03
N=20 rms grand-potential error: tail 2.39e-05, cut 1.25e-03
N=30 rms grand-potential error: tail 1.08e-05, cut 6.42e-04
density at E=-4.0: zone 0.05548, 30 levels 0.05556
density at E=-1.0: zone 0.08491, 30 levels 0.08478
density at E=1.0: zone 0.15056, 30 levels 0.15057
half-filling Fermi energy: 0.834745 |h|
band energy, both spins: zone -1.976554, 30 levels -1.976620 |h|
electrons per site at this Fermi energy, 30 levels: 0.999917
bond order: zone energy 0.329426, 30 levels 0.329437, direct mesh 0.329440
impurity e_0=-10.0: bound energy -10.73617811 |h|, weight 0.91158274
impurity: first n with coefficient deviation >0.001: 26
impurity: largest coefficient deviation 4.6778 |h|, overlap error 0.7270
impurity: copies of bound level 2, summed weight 0.91158274
impurity: |error of G| at z=-1+1i: 1.89e-14 1/|h|
no test failed
```
